# Adaptive momentum meshes for mobility, with window and sampling errors separated: test program

```python
"""Separate energy-window truncation from momentum-sampling error in mobility.

Result under test: mobility = N/D, N = integral of (v^2/3)*tau*(-df/dE), D = integral of f.
If all states below a window W are kept, the truncation loss lies between 0 and
B(W) = tau(W) * integral_{E>W} (v^2/3)(-df/dE) / D, while the sampling error is
estimated by parent-minus-children differences on an octree of momentum cells.
Internal units: eV, angstrom, fs. Energies E are measured from the band edge.
The band is an ellipsoidal valley, E(1+ALPHA*E) = sum hbar^2 k_i^2/(2 m_i).
Material parameters are rough, rounded values for electrons in silicon.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit, gammaincc

QE = const.e
HBAR = const.hbar / QE * 1e15                         # eV fs
HB2M = const.hbar**2 / (2 * const.m_e) / QE * 1e20    # eV angstrom^2
KB = const.k / QE                                    # eV/K
COULOMB = QE / (4 * np.pi * const.epsilon_0) * 1e10   # eV angstrom
TO_CM2 = 0.1                                         # angstrom^2/(V fs) to cm^2/(V s)

M_LONG, M_TRANS, ALPHA = 0.92, 0.19, 0.5              # m_e, m_e, 1/eV
M_DOS = (M_LONG * M_TRANS**2) ** (1 / 3)
M_COND = 3 / (1 / M_LONG + 2 / M_TRANS)
DENSITY_SI = 2330.0                                  # kg/m^3
RHO = DENSITY_SI * 1e-20 / QE                         # eV fs^2/angstrom^5
SOUND = 0.09                                         # angstrom/fs
XI = 9.0                                             # acoustic potential, eV
# phonon energy (eV), deformation field (eV/angstrom), number of final valleys
PHONONS = ((0.06, 10.0, 1), (0.05, 2.0, 4))
EPS_R, LATTICE = 11.7, 5.43
T0, E_MAX = 300.0, 1.4
KT0 = KB * T0


def dos(E, alpha=ALPHA):
    """States per energy and volume, one spin, one valley."""
    E = np.maximum(E, 0.0)
    pref = (M_DOS / HB2M) ** 1.5 / (4 * np.pi**2)
    return pref * np.sqrt(E * (1 + alpha * E)) * (1 + 2 * alpha * E)


def impurity_rate(E, conc, kt, alpha):
    """Screened-Coulomb momentum relaxation rate, angular integral done directly."""
    s, w = np.polynomial.legendre.leggauss(60)
    s, w = (s + 1) / 2, w / 2
    one_minus_cos, jac = 2 * s**3, 6 * s**2
    kappa2 = 4 * np.pi * COULOMB * conc / (EPS_R * kt)
    k2 = M_DOS * E * (1 + alpha * E) / HB2M
    pot = 4 * np.pi * COULOMB / EPS_R / (2 * k2[:, None] * one_minus_cos + kappa2)
    mean = 0.5 * (pot**2 * one_minus_cos * jac) @ w
    return conc * 2 * np.pi / HBAR * dos(E, alpha) * mean


def rate(E, T=T0, alpha=ALPHA, top=np.inf, chem=None, conc=0.0, phonons=PHONONS):
    """Scattering rate in 1/fs; final states above 'top' are dropped."""
    kt = KB * T
    out = 2 * np.pi * XI**2 * kt / (HBAR * RHO * SOUND**2) * dos(E, alpha)
    for ph, field, valleys in phonons:
        n = 1 / np.expm1(ph / kt)
        f_up = 0.0 if chem is None else expit((chem - E - ph) / kt)
        f_down = 0.0 if chem is None else expit((chem - E + ph) / kt)
        pref = np.pi * field**2 * valleys * HBAR / (RHO * ph)
        out = out + pref * ((n + f_up) * dos(E + ph, alpha) * (E + ph <= top)
                            + (n + 1 - f_down) * dos(E - ph, alpha))
    if conc > 0:
        out = out + impurity_rate(E, conc, kt, alpha)
    return out


def integrate(fun, lo, hi, extra=()):
    """Panel quadrature whose nodes cluster at panel ends (square-root onsets)."""
    s, w = np.polynomial.legendre.leggauss(60)
    s, w = (s + 1) / 2, w / 2
    marks = [0.05, 0.06, 0.2, 0.4, 0.7] + list(extra)
    edges = [lo] + sorted({m for m in marks if lo < m < hi}) + [hi]
    total = 0.0
    for a, b in zip(edges[:-1], edges[1:]):
        x = a + (b - a) * s**2 * (3 - 2 * s)
        total += np.sum(w * (b - a) * 6 * s * (1 - s) * fun(x))
    return total


def occupation(E, kt, chem):
    return np.exp(-E / kt) if chem is None else expit((chem - E) / kt)


def density(lo, hi, T=T0, alpha=ALPHA, chem=None):
    return integrate(lambda E: dos(E, alpha) * occupation(E, KB * T, chem), lo, hi)


def numerator(lo, hi, T=T0, alpha=ALPHA, top=np.inf, chem=None, conc=0.0,
              phonons=PHONONS, fixed_rate=None):
    kt = KB * T

    def fun(E):
        f = occupation(E, kt, chem)
        slope = f / kt * (1.0 if chem is None else 1 - f)
        v2 = (4 * HB2M * E * (1 + alpha * E)
              / (3 * M_COND * HBAR**2 * (1 + 2 * alpha * E) ** 2))
        r = fixed_rate
        if r is None:
            r = rate(E, T, alpha, top, chem, conc, phonons)
        return dos(E, alpha) * v2 * slope / r
    extra = [top - p[0] for p in phonons] if np.isfinite(top) else []
    return integrate(fun, lo, hi, extra)


def mobility(T=T0, alpha=ALPHA, chem=None, conc=0.0):
    return (TO_CM2 * numerator(0, E_MAX, T, alpha, chem=chem, conc=conc)
            / density(0, E_MAX, T, alpha, chem))


def tail_bound(W, T=T0):
    fixed = float(rate(np.array([W]), T)[0])
    return TO_CM2 * numerator(W, E_MAX, T, fixed_rate=fixed) / density(0, E_MAX, T)


def window_for(tol, T):
    ref = mobility(T)
    return brentq(lambda W: tail_bound(W, T) / ref - tol, 0.07, 0.8)


# ---------- three-dimensional momentum space, one octant of the valley ----------
def energy(k):
    g = HB2M * (k[..., 0]**2 / M_LONG + (k[..., 1]**2 + k[..., 2]**2) / M_TRANS)
    return 2 * g / (1 + np.sqrt(1 + 4 * ALPHA * g))


def velocity(k):
    masses = np.array([M_LONG, M_TRANS, M_TRANS])
    return 2 * HB2M * k / masses / (HBAR * (1 + 2 * ALPHA * energy(k)))[..., None]


D0 = density(0, E_MAX)
OCTANT = 8 / (2 * np.pi) ** 3


def current_density(k):
    """Contribution to the mobility (cm^2/Vs) per unit momentum volume."""
    E = energy(k)
    v2 = np.sum(velocity(k)**2, axis=-1) / 3
    return TO_CM2 * OCTANT / D0 * v2 * np.exp(-E / KT0) / KT0 / rate(E)


def cell_sums(low, size, fun, order=3):
    x, w = np.polynomial.legendre.leggauss(order)
    x, w = (x + 1) / 2, w / 2
    nodes = np.stack(np.meshgrid(x, x, x, indexing="ij"), -1).reshape(-1, 3)
    weights = np.einsum("i,j,k->ijk", w, w, w).ravel()
    out = np.empty(len(size))
    for i in range(0, len(size), 3000):
        part = slice(i, i + 3000)
        pts = low[part, None, :] + nodes[None] * size[part, None, None]
        out[part] = size[part]**3 * (fun(pts) @ weights)
    return out


CORNERS = np.array([[a, b, c] for a in (0, 1) for b in (0, 1) for c in (0, 1)])


def split(low, size):
    kids = low[:, None, :] + CORNERS[None] * size[:, None, None] / 2
    return kids.reshape(-1, 3), np.repeat(size / 2, 8)


def refine(low, size, levels):
    for _ in range(levels):
        low, size = split(low, size)
    return low, size


def adaptive(low, size, fun, tol):
    """Return integral, summed difference, points used, finest and coarsest cell."""
    value = cell_sums(low, size, fun)
    kids = cell_sums(*split(low, size), fun).reshape(-1, 8)
    points = 27 * 9 * len(size)
    while True:
        gap = np.abs(value - kids.sum(axis=1))
        if gap.sum() < tol:
            return kids.sum(), gap.sum(), points, size.min() / 2, size.max() / 2
        order = np.argsort(-gap)
        count = np.searchsorted(np.cumsum(gap[order]), 0.5 * gap.sum()) + 1
        mark, keep = order[:count], order[count:]
        new_low, new_size = split(low[mark], size[mark])
        new_kids = cell_sums(*split(new_low, new_size), fun).reshape(-1, 8)
        points += 27 * 8 * len(new_size)
        assert points < 12_000_000, "octree did not reach its tolerance"
        value = np.concatenate([value[keep], kids[mark].ravel()])
        kids = np.concatenate([kids[keep], new_kids])
        low = np.concatenate([low[keep], new_low])
        size = np.concatenate([size[keep], new_size])


BASE = 0.08
BOX = BASE * np.array([[a, b, c] for a in range(6) for b in range(3) for c in range(3)],
                      dtype=float)


def region(W):
    """Base cells whose lowest energy (their inner corner) is below W."""
    inside = energy(BOX) < W
    return BOX[inside], np.full(inside.sum(), BASE), BOX[~inside]


# ---------- tests of the model ----------
k_test, step = np.array([0.06, 0.03, -0.02]), 1e-5
slopes = [(energy(k_test + step * e) - energy(k_test - step * e)) / (2 * step * HBAR)
          for e in np.eye(3)]
assert np.allclose(slopes, velocity(k_test), rtol=1e-6)

all_low, all_size = refine(BOX, np.full(len(BOX), BASE), 2)
D_box = OCTANT * cell_sums(all_low, all_size, lambda k: np.exp(-energy(k) / KT0)).sum()
assert abs(D_box / D0 - 1) < 1e-3

# inelastic acoustic phonons in an isotropic parabolic band, at E = kT
h2m = HB2M / M_DOS
k_th, shift = np.sqrt(KT0 / h2m), HBAR * SOUND / h2m
nodes, wts = np.polynomial.legendre.leggauss(40)
inelastic = 0.0
for q_top, emitted in ((2 * k_th + shift, 0), (2 * k_th - shift, 1)):
    q = q_top * (nodes + 1) / 2
    occ = 1 / np.expm1(HBAR * SOUND * q / KT0) + emitted
    inelastic += (q_top / 2 * np.sum(wts * q**2 * occ) * XI**2
                  / (8 * np.pi * RHO * SOUND * h2m * k_th))
elastic = float(rate(np.array([KT0]), alpha=0.0, phonons=())[0])
assert abs(inelastic / elastic - 1) < 0.03

# full linearised equation on a small mesh: isotropic and forward-peaked kernels
axis = (np.arange(10) - 4.5) / 5
kk = np.stack(np.meshgrid(0.25 * axis, 0.12 * axis, 0.12 * axis, indexing="ij"),
              -1).reshape(-1, 3)
e_k, v_k = energy(kk), velocity(kk)[:, 1]
conserve = np.exp(-((e_k[:, None] - e_k[None]) / 0.02) ** 2)
q2 = np.sum((kk[:, None] - kk[None]) ** 2, axis=-1)
full_over_serta = []
for kernel in (conserve, conserve / (q2 + 0.05**2)):
    out_rate = kernel.sum(axis=1)
    matrix = np.diag(out_rate) - kernel + np.ones_like(kernel) / len(kk)
    phi = np.linalg.solve(matrix, v_k)
    weight = np.exp(-e_k / KT0) * v_k
    full_over_serta.append(np.sum(weight * phi) / np.sum(weight * v_k / out_rate))
assert abs(full_over_serta[0] - 1) < 1e-7
assert full_over_serta[1] > 1.05

# closed tail laws, acoustic scattering in a parabolic band
for W in (0.1, 0.2):
    w = W / KT0
    lost = (numerator(W, E_MAX, alpha=0.0, phonons=())
            / numerator(0, E_MAX, alpha=0.0, phonons=()))
    assert abs(lost / ((1 + w) * np.exp(-w)) - 1) < 1e-6
    lost_n = density(W, E_MAX, alpha=0.0) / density(0, E_MAX, alpha=0.0)
    assert abs(lost_n / gammaincc(1.5, w) - 1) < 1e-6
assert np.all(np.diff(rate(np.linspace(0.001, 1.0, 2000))) > 0)

# ---------- worked example ----------
TOL = 1e-3
mu = mobility()
W0 = window_for(TOL, T0)
bound = tail_bound(W0)
sharp_loss = TO_CM2 * numerator(W0, E_MAX) / D0
low, size, outside = region(W0)
tail_cells = refine(outside, np.full(len(outside), BASE), 2)
omega_loss = cell_sums(*tail_cells, current_density).sum()
mu_omega = mu - omega_loss
mu_h, gap, points, finest, coarsest = adaptive(low, size, current_density, TOL * mu)
assert 0 < omega_loss < sharp_loss < bound
assert abs(mu_omega - mu_h) < gap
assert mu_h - gap <= mu <= mu_h + gap + bound
top_omega = energy(low + BASE).max()

print(f"Temperature {T0:.0f} K, kT = {KT0:.5f} eV")
print(f"Masses long., trans. = {M_LONG}, {M_TRANS} m_e; alpha = {ALPHA} 1/eV")
print(f"Density-of-states, conductivity mass = {M_DOS:.4f}, {M_COND:.4f} m_e")
print(f"Acoustic potential {XI} eV, sound speed {SOUND} angstrom/fs")
print(f"Mass density {DENSITY_SI:.0f} kg/m^3")
for ph, field, valleys in PHONONS:
    print(f"Phonon {ph} eV, field {field} eV/angstrom, final valleys {valleys}")
print(f"Inelastic/elastic acoustic rate at E=kT = {inelastic / elastic:.4f}")
print(f"Full/relaxation-time, isotropic kernel = {full_over_serta[0]:.6f}")
print(f"Full/relaxation-time, forward kernel = {full_over_serta[1]:.3f}")
print(f"Reference mobility (energy integral) = {mu:.2f} cm2/Vs")
print(f"Window for 0.1 % tail bound = {W0:.4f} eV = {W0 / KT0:.2f} kT")
print(f"Tail bound B(W) = {bound:.3f} cm2/Vs")
print(f"True loss, sharp window = {sharp_loss:.3f} cm2/Vs")
print(f"True loss, whole cells kept = {omega_loss:.5f} cm2/Vs")
print(f"Base cell {BASE} 1/angstrom, cells kept {len(size)} of {len(BOX)}")
print(f"Highest energy in kept cells = {top_omega:.3f} eV")
print(f"Adaptive mobility = {mu_h:.3f} cm2/Vs")
print(f"Sampling estimate = {gap:.3f} cm2/Vs")
print(f"Actual sampling error = {mu_omega - mu_h:.4f} cm2/Vs")
print(f"Points evaluated in octant = {points}")
print(f"Finest, coarsest cell = {finest:.5f}, {coarsest:.5f} 1/angstrom")

print("Errors in % of mobility: W(eV), tail loss, final-state gain, all cut at W")
for W in (0.10, 0.15, 0.20, 0.25):
    kept = TO_CM2 * numerator(0, W) / D0
    cut_final = TO_CM2 * numerator(0, W, top=W) / D0
    common = TO_CM2 * numerator(0, W, top=W) / density(0, W)
    margin = TO_CM2 * numerator(0, W, top=W + 0.0601) / D0
    short = TO_CM2 * numerator(0, W, top=W + 0.03) / D0
    assert kept < mu and cut_final > kept
    assert abs(margin / kept - 1) < 1e-7 and short > kept * (1 + 1e-7)
    print(f"  {W:.2f}  {100 * (kept / mu - 1):+.4f}  "
          f"{100 * (cut_final - kept) / mu:+.4f}  {100 * (common / mu - 1):+.4f}")

# a sharp pointwise cut: the mesh converges, but to the truncated mobility
W_CUT = 0.10
low_c, size_c, _ = region(W_CUT)
cut_fun = lambda k: current_density(k) * (energy(k) < W_CUT)
mu_cut, gap_cut, points_cut, _, _ = adaptive(low_c, size_c, cut_fun, 2 * TOL * mu)
whole, gap_whole, points_whole, _, _ = adaptive(low_c, size_c, current_density,
                                               2 * TOL * mu)
target_cut = TO_CM2 * numerator(0, W_CUT) / D0
assert abs(mu_cut - target_cut) < gap_cut
assert mu - mu_cut > 5 * gap_cut
assert points_cut > points_whole
print(f"Cut at {W_CUT:.2f} eV: mesh result {mu_cut:.2f}, its limit {target_cut:.2f} cm2/Vs")
print(f"  sampling estimate {gap_cut:.2f} cm2/Vs, points {points_cut}")
print(f"  same cells without cut: {whole:.2f} cm2/Vs, points {points_whole}")

# uniform meshes on the same region
low_u, size_u = refine(low, size, 3)
parent = cell_sums(low_u, size_u, current_density)
child = cell_sums(*split(low_u, size_u), current_density).reshape(-1, 8).sum(axis=1)
gap_u, points_u = np.abs(parent - child).sum(), 27 * 9 * len(size_u)
_, gap_a, points_a, _, _ = adaptive(low, size, current_density, gap_u)
assert points_a < points_u
print(f"Uniform Gauss cells: estimate {gap_u:.3f} cm2/Vs, points {points_u}")
print(f"Adaptive cells: estimate {gap_a:.3f} cm2/Vs, points {points_a}")
for level in (1, 2, 3):
    lu, su = refine(low, size, level)
    err = mu_omega - cell_sums(lu, su, current_density, order=1).sum()
    print(f"Uniform midpoint, spacing {su[0]:.3f} 1/angstrom: "
          f"points {len(su)}, error {err:+.3f} cm2/Vs")

# ---------- effects outside the example's model ----------
CARRIERS = 1e17                                      # 1/cm^3
conc = CARRIERS * 1e-24
chem = brentq(lambda c: 12 * density(0, E_MAX, chem=c) - conc, -0.6, 0.1)
mu_deg = mobility(chem=chem)
mu_imp = mobility(conc=conc)
k_x = 0.15 * 2 * np.pi / LATTICE
e_x = float(energy(np.array([k_x, 0.0, 0.0])))
share_x = numerator(e_x, E_MAX) / numerator(0, E_MAX)
FILM = 10.0                                          # nm
subband = HB2M * (np.pi / (10 * FILM)) ** 2 * (1 / M_TRANS - 1 / M_LONG)
tau_mean = mu / TO_CM2 * M_COND * HBAR**2 / (2 * HB2M)
v_thermal = np.sqrt(6 * KT0 * HB2M / (M_COND * HBAR**2))
path = tau_mean * v_thermal
heating_field = KT0 / path * 1e8 / 1e6                # V/angstrom to MV/cm
print(f"Parabolic band instead: {mobility(alpha=0.0):.1f} cm2/Vs")
print(f"Degeneracy at {CARRIERS:.0e} cm^-3: {100 * (mu_deg / mu - 1):+.3f} %")
print(f"Ionised impurities at {CARRIERS:.0e} cm^-3: {100 * (mu_imp / mu - 1):+.1f} %")
print(f"Ellipsoid energy at X point = {e_x:.4f} eV; current above it {100 * share_x:.2f} %")
print(f"Subband splitting in {FILM:.0f} nm film = {subband:.4f} eV")
print(f"Mean lifetime {tau_mean:.1f} fs, mean free path {path / 10:.1f} nm")
print(f"Field giving kT per mean free path = {heating_field:.4f} MV/cm")
print(f"At 400 K: mobility {mobility(400.0):.1f} cm2/Vs, "
      f"window {window_for(TOL, 400.0):.4f} eV")
print("no test failed")
```

Printed output:

```
Temperature 300 K, kT = 0.02585 eV
Masses long., trans. = 0.92, 0.19 m_e; alpha = 0.5 1/eV
Density-of-states, conductivity mass = 0.3214, 0.2583 m_e
Acoustic potential 9.0 eV, sound speed 0.09 angstrom/fs
Mass density 2330 kg/m^3
Phonon 0.06 eV, field 10.0 eV/angstrom, final valleys 1
Phonon 0.05 eV, field 2.0 eV/angstrom, final valleys 4
Inelastic/elastic acoustic rate at E=kT = 0.9933
Full/relaxation-time, isotropic kernel = 1.000000
Full/relaxation-time, forward kernel = 1.339
Reference mobility (energy integral) = 1705.57 cm2/Vs
Window for 0.1 % tail bound = 0.2181 eV = 8.44 kT
Tail bound B(W) = 1.706 cm2/Vs
True loss, sharp window = 1.546 cm2/Vs
True loss, whole cells kept = 0.02688 cm2/Vs
Base cell 0.08 1/angstrom, cells kept 10 of 54
Highest energy in kept cells = 0.661 eV
Adaptive mobility = 1705.572 cm2/Vs
Sampling estimate = 1.480 cm2/Vs
Actual sampling error = -0.0288 cm2/Vs
Points evaluated in octant = 45630
Finest, coarsest cell = 0.00250, 0.04000 1/angstrom
Errors in % of mobility: W(eV), tail loss, final-state gain, all cut at W
  0.10  -5.6923  +9.1743  +9.7917
  0.15  -1.0213  +0.7613  +0.7872
  0.20  -0.1738  +0.1199  +0.1259
  0.25  -0.0285  +0.0192  +0.0209
Cut at 0.10 eV: mesh result 1608.65, its limit 1608.48 cm2/Vs
  sampling estimate 3.06 cm2/Vs, points 114534
  same cells without cut: 1689.07 cm2/Vs, points 12582
Uniform Gauss cells: estimate 1.340 cm2/Vs, points 1244160
Adaptive cells: estimate 0.947 cm2/Vs, points 76734
Uniform midpoint, spacing 0.040 1/angstrom: points 80, error -60.553 cm2/Vs
Uniform midpoint, spacing 0.020 1/angstrom: points 640, error +3.605 cm2/Vs
Uniform midpoint, spacing 0.010 1/angstrom: points 5120, error +1.487 cm2/Vs
Parabolic band instead: 1927.6 cm2/Vs
Degeneracy at 1e+17 cm^-3: -0.085 %
Ionised impurities at 1e+17 cm^-3: -37.6 %
Ellipsoid energy at X point = 0.1178 eV; current above it 3.11 %
Subband splitting in 10 nm film = 0.0157 eV
Mean lifetime 250.5 fs, mean free path 57.6 nm
Field giving kT per mean free path = 0.0045 MV/cm
At 400 K: mobility 934.0 cm2/Vs, window 0.2949 eV
no test failed
```
